# Peak-to-Peak Width, Full Linewidth and Gilbert Damping: a program that tests the result

```python
# Result under test: in a field-swept ferromagnetic resonance spectrum with
# Lorentzian absorption broadened by Gilbert damping alone,
# full width = 2*alpha*omega/gamma, while the derivative
# peak-to-peak width is smaller by sqrt(3). Using the latter as the full width
# therefore gives a Gilbert damping alpha that is too small by sqrt(3).
# Symbols: M = mu0 * magnetisation (T), w = omega/gamma (T), B = applied field (T),
# half width = half width at half maximum (T). Film magnetised in plane along B.
import numpy as np
from scipy import constants as const
from scipy.interpolate import InterpolatedUnivariateSpline as Spline
from scipy.special import voigt_profile

M = 2.1
g_factor = 2.1
alpha = 0.004
freq = 20e9
thickness = 10e-9
resistivity = 15e-8
gamma = g_factor * const.physical_constants["Bohr magneton"][0] / const.hbar
root3 = np.sqrt(3.0)


def response(B, w, damping, offset_x=0.0, offset_y=0.0):
    """In-plane m_x per unit drive field; offsets are anisotropy stiffnesses."""
    sx = B + 1j * damping * w + offset_x
    sy = B + 1j * damping * w + M + offset_y
    return sy / (sx * sy - w**2)


def resonance_field(w, offset_x=0.0, offset_y=0.0):
    q = M + offset_y
    return max(np.roots([1.0, offset_x + q, offset_x * q - w**2]).real)


def full_width(x, y):
    r = Spline(x, y - 0.5 * y.max(), k=3).roots()
    assert len(r) == 2
    return r[1] - r[0]


def extrema_distance(x, signal):
    """Distance between the highest and lowest extremum of a derivative signal."""
    s = Spline(x, signal, k=4)
    r = s.derivative().roots()
    v = s(r)
    return abs(r[np.argmax(v)] - r[np.argmin(v)])


def peak_to_peak(x, absorption):
    return extrema_distance(x, Spline(x, absorption, k=5).derivative()(x))


def simulate_absorption(fields, w, damping):
    """Integrate the full nonlinear equation of motion to its steady state."""
    drive, periods, steps = 1e-5, 70, 64
    dt = 2 * np.pi / steps

    def rate(m, phase):
        mx, my, mz = m
        bx, by, bz = drive * np.cos(phase), -M * my, fields
        tx, ty, tz = my*bz - mz*by, mz*bx - mx*bz, mx*by - my*bx
        torque = np.array([tx, ty, tz])
        relax = np.array([my*tz - mz*ty, mz*tx - mx*tz, mx*ty - my*tx])
        return -(torque + damping * relax) / (w * (1 + damping**2))

    m = np.array([np.zeros_like(fields), np.zeros_like(fields),
                  np.ones_like(fields)])
    amplitude = np.zeros(len(fields), dtype=complex)
    for n in range(periods * steps):
        t = n * dt
        if n >= (periods - 1) * steps:
            amplitude += 2 / steps * m[0] * np.exp(-1j * t) / drive
        k1 = rate(m, t)
        k2 = rate(m + dt / 2 * k1, t + dt / 2)
        k3 = rate(m + dt / 2 * k2, t + dt / 2)
        k4 = rate(m + dt * k3, t + dt)
        m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return -amplitude.imag


w = 2 * np.pi * freq / gamma
Br = resonance_field(w)

# Time-domain spectrum, with larger damping so that transients die quickly
alpha_sim = 0.02
half_sim = alpha_sim * w
B_sim = Br + np.linspace(-4, 4, 121) * half_sim
A_sim = simulate_absorption(B_sim, w, alpha_sim)
A_lin = -response(B_sim, w, alpha_sim).imag
sim_error = np.max(np.abs(A_sim - A_lin)) / A_lin.max()
assert sim_error < 1e-3
fwhm_sim = full_width(B_sim, A_sim)
pp_sim = peak_to_peak(B_sim, A_sim)
assert abs(fwhm_sim / (2 * half_sim) - 1) < 2e-3
assert abs(pp_sim / (2 * half_sim / root3) - 1) < 2e-3
alpha_sim_right = root3 * pp_sim / (2 * w)
alpha_sim_wrong = pp_sim / (2 * w)

# Main example, widths read from the complete susceptibility
half = alpha * w
x = np.linspace(-6, 6, 2001) * half
B = Br + x
A = -response(B, w, alpha).imag
fwhm, pp = full_width(B, A), peak_to_peak(B, A)
assert abs(fwhm / (2 * alpha * w) - 1) < 1e-4
assert abs(pp / (2 * alpha * w / root3) - 1) < 1e-4
alpha_right, alpha_wrong = root3 * pp / (2 * w), pp / (2 * w)
alpha_as_half = pp / w

# Partial fractions, and relative size of the far pole at the line centre
b = B + 1j * alpha * w
near = (Br + M) / (b - Br) / (M + 2 * Br)
far = Br / (b + M + Br) / (M + 2 * Br)
assert np.allclose(near + far, response(B, w, alpha), rtol=1e-9)
far_ratio = abs(far[1000].imag / near[1000].imag)

# Anisotropy stiffness moves the line but not its width
Br_an = resonance_field(w, -0.03, 0.02)
A_an = -response(Br_an + x, w, alpha, -0.03, 0.02).imag
assert abs(Br_an - Br) > 0.01
assert abs(full_width(Br_an + x, A_an) / fwhm - 1) < 1e-4

# Lorentzian spread of local resonance fields: explicit average over the spread
half0 = 0.5e-3
u = (np.arange(2000) + 0.5) * np.pi / 2000 - np.pi / 2
shifts = half0 * np.tan(u)
freqs = np.array([10e9, 20e9, 30e9, 40e9])
ws = 2 * np.pi * freqs / gamma
pps = []
for wi in ws:
    grid = resonance_field(wi) + np.linspace(-5, 5, 601) * (alpha * wi + half0)
    mean = -response(grid[:, None] - shifts, wi, alpha).imag.mean(axis=1)
    pps.append(peak_to_peak(grid, mean))
pps = np.array(pps)
assert np.allclose(pps, 2 / root3 * (half0 + alpha * ws), rtol=1e-3)
slope, intercept = np.polyfit(ws, pps, 1)
fit_right, fit_wrong = root3 * slope / 2, slope / 2
assert abs(fit_right / alpha - 1) < 3e-3
single_right, single_wrong = root3 * pps[1] / (2 * w), pps[1] / (2 * w)

# Gaussian line, and Gaussian spread added to the Lorentzian line
xg = np.linspace(-5, 5, 2001)
gauss = np.exp(-xg**2 / 2)
gauss_ratio = full_width(xg, gauss) / peak_to_peak(xg, gauss)
assert abs(gauss_ratio / np.sqrt(2 * np.log(2)) - 1) < 1e-4
gauss_fwhm = 2e-3
V = voigt_profile(x, gauss_fwhm / np.sqrt(8 * np.log(2)), half)
fwhm_v, pp_v = full_width(x, V), peak_to_peak(x, V)
assert gauss_ratio < fwhm_v / pp_v < root3
alpha_v = root3 * pp_v / (2 * w)

# Lock-in detection with finite field modulation
theta = (np.arange(64) + 0.5) * 2 * np.pi / 64


def lockin_width(b_mod):
    fields = B[:, None] + b_mod * np.cos(theta)
    signal = -response(fields, w, alpha).imag * np.cos(theta)
    return extrema_distance(B, 2 * signal.mean(axis=1) / b_mod)


small_mod, b_mod = 0.2e-3, 0.5e-3
growth = lockin_width(small_mod) / pp - 1
assert abs(growth / (0.75 * (small_mod / half)**2) - 1) < 0.03
mod_growth = lockin_width(b_mod) / pp - 1

# Dispersion mixed into the signal by a detection phase error
phase_deg = 10.0
mixed = -(np.exp(1j * np.radians(phase_deg)) * response(B, w, alpha)).imag
phase_change = peak_to_peak(B, mixed) / pp - 1

# Eddy currents: solve field diffusion across the film for uniform precession
kappa = 2 * np.pi * freq * const.mu_0 * thickness**2 / resistivity
n = 400
du = 1 / (n + 1)
D2 = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
      + np.diag(np.ones(n - 1), -1)) / du**2
h = np.linalg.solve(D2 - 1j * kappa * np.eye(n), 1j * kappa * np.ones(n))
alpha_eddy = -(h.sum() * du).imag * M / w
eddy_formula = gamma * const.mu_0 * M * thickness**2 / (12 * resistivity)
assert abs(alpha_eddy / eddy_formula - 1) < 1e-3
p, q = 1j * w * (alpha + alpha_eddy), M + 1j * w * alpha
poles = np.roots([1, p + q, p * q - w**2])
alpha_with_eddy = -poles[np.argmax(poles.real)].imag / w

# Frequency sweep at fixed field
df_formula = alpha * gamma * (2 * Br + M) / (2 * np.pi)
f_grid = freq + np.linspace(-3, 3, 2001) * df_formula
power = -f_grid * response(Br, 2 * np.pi * f_grid / gamma, alpha).imag
df = full_width(f_grid / 1e9, power) * 1e9
assert abs(df / df_formula - 1) < 2e-3

print(f"Input M (mu0 times magnetisation): {M:.2f} T")
print(f"Input g factor: {g_factor:.2f}")
print(f"Input Gilbert damping: {alpha:.5f}")
print(f"Input frequency: {freq/1e9:.1f} GHz")
print(f"Input film thickness: {thickness*1e9:.1f} nm")
print(f"Input resistivity: {resistivity*1e8:.1f} microohm cm")
print(f"gamma/(2 pi): {gamma/(2*np.pi)/1e9:.3f} GHz/T")
print(f"omega/gamma: {w*1e3:.2f} mT")
print(f"Resonance field: {Br*1e3:.2f} mT")
print(f"Half width at half maximum: {fwhm/2*1e3:.3f} mT")
print(f"Full width at half maximum: {fwhm*1e3:.3f} mT")
print(f"Derivative peak-to-peak width: {pp*1e3:.3f} mT")
print(f"Same peak-to-peak width: {pp*1e4:.2f} Oe")
print(f"Ratio full width / peak-to-peak: {fwhm/pp:.4f}")
print(f"Damping, correct conversion: {alpha_right:.5f}")
print(f"Damping, peak-to-peak taken as full width: {alpha_wrong:.5f}")
print(f"Shortfall of that value: {100*(1-alpha_wrong/alpha):.1f} %")
print(f"Damping, peak-to-peak taken as half width: {alpha_as_half:.5f}")
print(f"Far pole / near pole absorption at centre: {far_ratio:.1e}")
print(f"Time simulation, input damping: {alpha_sim:.4f}")
print(f"Time simulation, full width: {fwhm_sim*1e3:.3f} mT")
print(f"Time simulation, peak-to-peak width: {pp_sim*1e3:.3f} mT")
print(f"Time simulation, correct damping: {alpha_sim_right:.5f}")
print(f"Time simulation, mistaken damping: {alpha_sim_wrong:.5f}")
print(f"Simulation vs linear response, max error/peak: {sim_error:.1e}")
print(f"Inhomogeneous Lorentzian full width: {2*half0*1e3:.2f} mT")
for fi, width in zip(freqs, pps):
    print(f"Peak-to-peak width at {fi/1e9:.0f} GHz: {width*1e3:.3f} mT")
print(f"Fit slope, width per frequency: "
      f"{slope*2*np.pi/gamma*1e12:.4f} mT/GHz")
print(f"Fit intercept, peak-to-peak: {intercept*1e3:.3f} mT")
print(f"Damping from slope, correct: {fit_right:.5f}")
print(f"Damping from slope, mistaken: {fit_wrong:.5f}")
print(f"Damping from 20 GHz width alone, with root 3: {single_right:.5f}")
print(f"Damping from 20 GHz width alone, mistaken: {single_wrong:.5f}")
print(f"Gaussian ratio full width / peak-to-peak: {gauss_ratio:.4f}")
print(f"Added Gaussian spread, full width: {gauss_fwhm*1e3:.2f} mT")
print(f"With Gaussian spread, full width: {fwhm_v*1e3:.3f} mT")
print(f"With Gaussian spread, peak-to-peak: {pp_v*1e3:.3f} mT")
print(f"With Gaussian spread, width ratio: {fwhm_v/pp_v:.4f}")
print(f"With Gaussian spread, damping by root 3 rule: {alpha_v:.5f}")
print(f"Modulation amplitude (zero to peak): {b_mod*1e3:.2f} mT")
print(f"Peak-to-peak increase by modulation: {100*mod_growth:.2f} %")
print(f"Detection phase error: {phase_deg:.1f} degrees")
print(f"Peak-to-peak change by phase error: {100*phase_change:.2f} %")
print(f"Eddy-current damping of in-plane motion: {alpha_eddy:.2e}")
print(f"Apparent damping with eddy currents: {alpha_with_eddy:.6f}")
print(f"Frequency-swept full width: {df/1e9:.4f} GHz")
print(f"Frequency-swept width / (2 f): {df/(2*freq):.5f}")
print("success")
```

Running it gives:

```
Input M (mu0 times magnetisation): 2.10 T
Input g factor: 2.10
Input Gilbert damping: 0.00400
Input frequency: 20.0 GHz
Input film thickness: 10.0 nm
Input resistivity: 15.0 microohm cm
gamma/(2 pi): 29.392 GHz/T
omega/gamma: 680.45 mT
Resonance field: 201.21 mT
Half width at half maximum: 2.722 mT
Full width at half maximum: 5.444 mT
Derivative peak-to-peak width: 3.143 mT
Same peak-to-peak width: 31.43 Oe
Ratio full width / peak-to-peak: 1.7321
Damping, correct conversion: 0.00400
Damping, peak-to-peak taken as full width: 0.00231
Shortfall of that value: 42.3 %
Damping, peak-to-peak taken as half width: 0.00462
Far pole / near pole absorption at centre: 1.0e-07
Time simulation, input damping: 0.0200
Time simulation, full width: 27.218 mT
Time simulation, peak-to-peak width: 15.715 mT
Time simulation, correct damping: 0.02000
Time simulation, mistaken damping: 0.01155
Simulation vs linear response, max error/peak: 1.5e-05
Inhomogeneous Lorentzian full width: 1.00 mT
Peak-to-peak width at 10 GHz: 2.149 mT
Peak-to-peak width at 20 GHz: 3.720 mT
Peak-to-peak width at 30 GHz: 5.292 mT
Peak-to-peak width at 40 GHz: 6.863 mT
Fit slope, width per frequency: 0.1571 mT/GHz
Fit intercept, peak-to-peak: 0.577 mT
Damping from slope, correct: 0.00400
Damping from slope, mistaken: 0.00231
Damping from 20 GHz width alone, with root 3: 0.00473
Damping from 20 GHz width alone, mistaken: 0.00273
Gaussian ratio full width / peak-to-peak: 1.1774
Added Gaussian spread, full width: 2.00 mT
With Gaussian spread, full width: 6.139 mT
With Gaussian spread, peak-to-peak: 3.893 mT
With Gaussian spread, width ratio: 1.5769
With Gaussian spread, damping by root 3 rule: 0.00495
Modulation amplitude (zero to peak): 0.50 mT
Peak-to-peak increase by modulation: 2.52 %
Detection phase error: 10.0 degrees
Peak-to-peak change by phase error: 0.45 %
Eddy-current damping of in-plane motion: 2.71e-05
Apparent damping with eddy currents: 0.004025
Frequency-swept full width: 0.2942 GHz
Frequency-swept width / (2 f): 0.00736
success
```
